# Inverse-logarithmic plasma oxidation from ion hopping at fixed potential: test program

```python
# Result under test: an oxide of thickness X under a fixed potential V grows by
#   dX/dt = u exp(X1/X),  X1 = q a V/(kT),  u = N_s Omega nu exp(-W/kT),
# which integrates to u t = X E2(X1/X) - X0 E2(X1/X0) and, for X << X1 and
# t >> t0 = X0 E2(X1/X0)/u, gives to a good approximation
#   1/X = A - B ln t  with  B = phi(z)/X1,  phi = z exp(z) E2(z),  z = X1/X.
# q: ion charge, a: half hop length, W: entry barrier, nu: attempt frequency,
# N_s: areal density of ions able to enter, Omega: oxide volume per metal ion,
# E2: exponential integral of order two, X0: starting thickness.
# Working units: nm, s, V, eV, elementary charges.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expn, lambertw

# ---------- steady hopping through a chain of unequal barriers ----------
def solved_flux(rates, s, n_first, n_last):
    """Flux from the linear balance equations of the interior planes."""
    hops = len(rates)
    up, down = rates * np.exp(s), rates * np.exp(-s)
    matrix = np.zeros((hops + 1, hops + 1))
    source = np.zeros(hops + 1)
    matrix[0, 0] = matrix[hops, hops] = 1.0
    source[0], source[hops] = n_first, n_last
    for k in range(1, hops):
        matrix[k, k - 1] = up[k - 1]
        matrix[k, k] = -down[k - 1] - up[k]
        matrix[k, k + 1] = down[k]
    n = np.linalg.solve(matrix, source)
    return up[0] * n[0] - down[0] * n[1]

def series_flux(rates, s, n_first, n_last):
    k = np.arange(len(rates))
    resistance = np.sum(np.exp(-(2 * k + 1) * s) / rates)
    return (n_first - n_last * np.exp(-2 * s * len(rates))) / resistance

rng = np.random.default_rng(4)
chain_error = 0.0
for hops in (3, 6, 11):
    for s in (0.2, 0.8, 2.0):
        rates = np.exp(rng.uniform(-2, 2, hops))
        direct = solved_flux(rates, s, 1.0, 0.4)
        chain_error = max(chain_error,
                          abs(series_flux(rates, s, 1.0, 0.4) / direct - 1))
assert chain_error < 1e-8
# equal barriers, fixed total potential: flux/sinh(s) must not depend on thickness
total = 6.0   # qV/kT
ratios = [solved_flux(np.ones(h), total / (2 * h), 1.0, 0.4)
          / np.sinh(total / (2 * h)) for h in (3, 6, 12, 24)]
assert np.ptp(ratios) / ratios[0] < 1e-9
# a high entry barrier alone sets the flux
entry_rates = np.array([1e-5] + [1.0] * 7)
assert abs(solved_flux(entry_rates, 1.0, 1.0, 0.0) / (1e-5 * np.e) - 1) < 1e-4
# at high field the first barrier sets the flux even if all are equal
assert abs(solved_flux(np.ones(8), 5.0, 1.0, 0.0) / np.exp(5.0) - 1) < 1e-4

# ---------- bounds on the exponential integral, from its definition ----------
for z in (0.3, 1.0, 5.0, 15.0, 30.0):
    scaled = quad(lambda w: np.exp(-z * w) / (1 + w)**2, 0, np.inf)[0]
    assert 1 / (z + 2) < scaled < 1 / (z + 1)
    assert abs(scaled / (np.exp(z) * expn(2, z)) - 1) < 1e-6

# ---------- example: plasma oxidation of aluminium, rough parameters ----------
T, V, charge, a, W = 300.0, 1.6, 3, 0.15, 1.3
N_s, nu, Omega, Omega_metal = 10.0, 1e13, 0.025, 0.0166
X0, eps_r = 1.0, 9.0

def kT_of(temp):
    return const.k * temp / const.e

def growth_constants(temp):
    kT = kT_of(temp)
    return charge * a * V / kT, N_s * Omega * nu * np.exp(-W / kT)

kT = kT_of(T)
X1, u = growth_constants(T)

def time_to(X, temp=T):
    x1, rate0 = growth_constants(temp)
    return (X * expn(2, x1 / X) - X0 * expn(2, x1 / X0)) / rate0

def thickness(t, temp=T):
    return brentq(lambda X: time_to(X, temp) - t, X0, 6.0)

def phi(z):
    return z * np.exp(z) * expn(2, z)

ode = solve_ivp(lambda t, x: u * np.exp(X1 / x), (0, 1.2e4), [X0], method="Radau",
                rtol=1e-9, atol=1e-12, first_step=1e-7, dense_output=True)
assert ode.success
def X_ode(t):
    return ode.sol(t)[0]

times = np.array([1.0, 10.0, 100.0, 1000.0, 10000.0])
X_t = np.array([thickness(t) for t in times])
assert np.max(np.abs(X_t / X_ode(times) - 1)) < 1e-5

# local slope of 1/X against ln t, from the integrated rate equation
t_ref, h = 100.0, 0.05
X_ref = thickness(t_ref)
z_ref = X1 / X_ref
slope_ode = -(1 / X_ode(t_ref * np.exp(h)) - 1 / X_ode(t_ref * np.exp(-h))) / (2 * h)
B = phi(z_ref) / X1
assert abs(slope_ode / B - 1) < 2e-3
A = 1 / X_ref + B * np.log(t_ref)

# inverse-logarithmic against direct-logarithmic tangent, both drawn at t_ref
grid = np.geomspace(1, 1e4, 81)
X_grid = X_ode(grid)
inverse_log = 1 / (A - B * np.log(grid))
direct_log = X_ref + B * X_ref**2 * np.log(grid / t_ref)
err_inverse = np.max(np.abs(inverse_log / X_grid - 1))
err_direct = np.max(np.abs(direct_log / X_grid - 1))
assert err_inverse < 0.02 and err_inverse < 0.3 * err_direct

# explicit law through the Lambert function
z_explicit = 2 * lambertw(0.5 * np.sqrt(np.e * X1 / (u * times))).real - 1
X_explicit = X1 / z_explicit
err_explicit = np.abs(X_explicit / X_ode(times) - 1)
assert np.all(err_explicit < 4 / (X1 / X_t)**3)

# potential that a naive straight-line fit would report
fit_t = np.geomspace(10, 1000, 41)
fit_slope = -np.polyfit(np.log(fit_t), 1 / X_ode(fit_t), 1)[0]
V_naive = kT / (charge * a * fit_slope)
z_early, z_late = X1 / thickness(10.0), X1 / thickness(1000.0)
assert 1 + 1 / z_early < V_naive / V < 1 + 2 / z_late

# gain on doubling the exposure
gain = X_ode(2 * t_ref) - X_ref
gain_formula = B * X_ref**2 * np.log(2)
assert abs(gain_formula / gain - 1) < 0.1   # first order in the small gain

# ---------- size of neglected effects ----------
# sinusoidal hopping potential: the barrier top shifts with the field
def curved_barrier(X):
    work = charge * a * V / X
    g = 2 * work / (np.pi * W)
    return W * np.sqrt(1 - g * g) - work * (1 - 2 * np.arcsin(g) / np.pi)

for X in (1.0, 2.0):
    pos = np.linspace(0, a, 200001)
    energy = W / 2 * (1 - np.cos(np.pi * pos / a)) - charge * V / X * pos
    assert abs(energy.max() - energy.min() - curved_barrier(X)) < 1e-7

def curved_time(X):
    return quad(lambda x: np.exp(curved_barrier(x) / kT), X0, X)[0] / (N_s * Omega * nu)
X_curved = brentq(lambda X: curved_time(X) - t_ref, X0, 4.0)
extra_barrier = curved_barrier(X_ref) - (W - charge * a * V / X_ref)

X_hot = thickness(t_ref, T + 20)

# oxygen supply in series with field-driven transport
p_O_mTorr, reaction_prob = 1.0, 0.1
mass_O = 15.999 * const.atomic_mass
pressure = p_O_mTorr * 1e-3 * const.torr
flux_O = pressure / np.sqrt(2 * np.pi * mass_O * const.k * T) * 1e-18
supply_rate = reaction_prob * flux_O * Omega / 1.5
X_supply = brentq(lambda X: time_to(X) + (X - X0) / supply_rate - t_ref, X0, 6.0)

# mobile space charge and transit time, interior barriers lower than the entry one
barrier_gap = 0.4
eps0 = const.epsilon_0 / const.e * 1e-9            # e/(V nm)
planes = X_ref / (2 * a)
interior_density = N_s * np.exp(-barrier_gap / kT)
surface_charge = eps_r * eps0 * V / X_ref          # e/nm^2
space_charge = charge * interior_density * planes / surface_charge
transit = planes / (nu * np.exp(-(W - barrier_gap) / kT + z_ref))
rate_ref = u * np.exp(z_ref)
plane_time = 2 * a / rate_ref
assert space_charge < 0.01 and transit < 0.01 * plane_time

# tunnelling conductance per area, summed over transverse wave numbers
phi_e, mass_ratio, J_net = 2.0, 0.4, 1.0           # eV, -, mA/cm^2
kappa = np.sqrt(2 * mass_ratio * const.m_e * phi_e * const.e) / const.hbar * 1e-9
def conductance(X):                                # S/m^2
    modes = np.exp(-2 * kappa * X) * (kappa / (2 * X) + 1 / (4 * X * X)) / (2 * np.pi)
    return 2 * const.e**2 / const.h * modes * 1e18
mode_sum = quad(lambda k: k * np.exp(-2 * X_ref * (np.hypot(kappa, k) - kappa)),
                0, 30)[0] * np.exp(-2 * kappa * X_ref) / (2 * np.pi)
assert abs(2 * const.e**2 / const.h * mode_sum * 1e18 / conductance(X_ref) - 1) < 1e-6
def potential_shift(X):                            # V
    return J_net * 10 / conductance(X)
X_fixed = brentq(lambda X: np.log(potential_shift(X) / (0.01 * V)), 0.5, 6.0)

F_break = 10.0                                     # MV/cm, rough
t_break = time_to(V / (F_break / 10))

# ---------- printed numbers ----------
print(f"temperature {T:.0f} K, kT {kT:.5f} eV, potential V {V:.2f} V")
print(f"ion charge {charge} e, half hop a {a:.2f} nm, entry barrier W {W:.2f} eV")
print(f"N_s {N_s:.0f} nm^-2, nu {nu:.1e} s^-1, starting thickness X0 {X0:.2f} nm")
print(f"volume per Al: oxide {Omega:.4f} nm^3, metal {Omega_metal:.4f} nm^3")
print(f"X1 {X1:.3f} nm, u {u:.3e} nm/s, qV/kT {charge*V/kT:.1f}")
print(f"thickness where qaF equals W {charge*a*V/W:.3f} nm")
print(f"largest relative error of chain flux formula {chain_error:.1e}")
for t, X, Xe in zip(times, X_t, X_explicit):
    print(f"t {t:.0f} s: X {X:.4f} nm, explicit law {Xe:.4f} nm, z {X1/X:.2f}")
    print(f"   field {10*V/X:.2f} MV/cm, rate {u*np.exp(X1/X):.2e} nm/s, "
          f"Al consumed {(X-X0)*Omega_metal/Omega:.3f} nm")
print(f"phi at 100 s {phi(z_ref):.4f}, bounds {z_ref/(z_ref+2):.4f} "
      f"and {z_ref/(z_ref+1):.4f}")
print(f"slope B {B:.5f} nm^-1, from rate equation {slope_ode:.5f} nm^-1")
print(f"1/X1 {1/X1:.5f} nm^-1, intercept A (t in s) {A:.5f} nm^-1")
print(f"largest error 1 to 10000 s: inverse log {100*err_inverse:.2f} %, "
      f"direct log {100*err_direct:.2f} %")
print(f"gain from 100 s to 200 s {gain:.4f} nm ({100*gain/X_ref:.2f} %), "
      f"formula {gain_formula:.4f} nm")
print(f"potential from naive fit, 10 to 1000 s {V_naive:.3f} V")
print("neglected effects, at 100 s unless stated:")
print(f"barrier curvature: extra barrier {extra_barrier:.4f} eV, "
      f"rate factor {np.exp(-extra_barrier/kT):.3f}")
print(f"   thickness with curved barrier {X_curved:.4f} nm "
      f"({100*(X_curved/X_ref-1):+.2f} %)")
print(f"heating by 20 K: thickness {X_hot:.4f} nm ({100*(X_hot/X_ref-1):+.2f} %)")
print(f"O atoms {p_O_mTorr:.1f} mTorr, reaction probability {reaction_prob:.1f}: "
      f"supply limit {supply_rate:.2f} nm/s")
print(f"   supply delay {(X_ref-X0)/supply_rate:.3f} s, "
      f"thickness change {X_supply-X_ref:.1e} nm")
print(f"interior barriers lower by {barrier_gap:.1f} eV, eps_r {eps_r:.0f}: "
      f"space charge/surface charge {space_charge:.1e}")
print(f"surface charge {surface_charge*const.e*1e20:.2f} uC/cm2")
print(f"ion transit time {transit:.1e} s, time to grow one hop {plane_time:.1f} s")
print(f"time until field falls to rough breakdown {F_break:.0f} MV/cm: {t_break:.2f} s")
print(f"tunnel barrier {phi_e:.1f} eV, mass {mass_ratio:.1f} m_e, "
      f"net plasma current {J_net:.1f} mA/cm2")
print(f"   potential shift at 100 s {potential_shift(X_ref):.1e} V, "
      f"at 10000 s {potential_shift(X_t[-1]):.1e} V")
print(f"   thickness where the shift is 1 % of V {X_fixed:.3f} nm")
print("every check passed")
```

Printed output:

```
temperature 300 K, kT 0.02585 eV, potential V 1.60 V
ion charge 3 e, half hop a 0.15 nm, entry barrier W 1.30 eV
N_s 10 nm^-2, nu 1.0e+13 s^-1, starting thickness X0 1.00 nm
volume per Al: oxide 0.0250 nm^3, metal 0.0166 nm^3
X1 27.851 nm, u 3.622e-10 nm/s, qV/kT 185.7
thickness where qaF equals W 0.554 nm
largest relative error of chain flux formula 3.6e-15
t 1 s: X 1.4602 nm, explicit law 1.4606 nm, z 19.07
   field 10.96 MV/cm, rate 6.96e-02 nm/s, Al consumed 0.306 nm
t 10 s: X 1.6391 nm, explicit law 1.6398 nm, z 16.99
   field 9.76 MV/cm, rate 8.67e-03 nm/s, Al consumed 0.424 nm
t 100 s: X 1.8649 nm, explicit law 1.8661 nm, z 14.93
   field 8.58 MV/cm, rate 1.11e-03 nm/s, Al consumed 0.574 nm
t 1000 s: X 2.1579 nm, explicit law 2.1598 nm, z 12.91
   field 7.41 MV/cm, rate 1.46e-04 nm/s, Al consumed 0.769 nm
t 10000 s: X 2.5511 nm, explicit law 2.5546 nm, z 10.92
   field 6.27 MV/cm, rate 2.00e-05 nm/s, Al consumed 1.030 nm
phi at 100 s 0.8875, bounds 0.8819 and 0.9372
slope B 0.03187 nm^-1, from rate equation 0.03187 nm^-1
1/X1 0.03591 nm^-1, intercept A (t in s) 0.68297 nm^-1
largest error 1 to 10000 s: inverse log 0.65 %, direct log 7.24 %
gain from 100 s to 200 s 0.0799 nm (4.29 %), formula 0.0768 nm
potential from naive fit, 10 to 1000 s 1.803 V
neglected effects, at 100 s unless stated:
barrier curvature: extra barrier 0.0233 eV, rate factor 0.406
   thickness with curved barrier 1.7439 nm (-6.49 %)
heating by 20 K: thickness 2.1543 nm (+15.52 %)
O atoms 1.0 mTorr, reaction probability 0.1: supply limit 8.45 nm/s
   supply delay 0.102 s, thickness change -1.1e-04 nm
interior barriers lower by 0.4 eV, eps_r 9: space charge/surface charge 8.3e-05
surface charge 6.84 uC/cm2
ion transit time 2.7e-04 s, time to grow one hop 270.7 s
time until field falls to rough breakdown 10 MV/cm: 6.31 s
tunnel barrier 2.0 eV, mass 0.4 m_e, net plasma current 1.0 mA/cm2
   potential shift at 100 s 1.7e-05 V, at 10000 s 1.2e-02 V
   thickness where the shift is 1 % of V 2.578 nm
every check passed
```
